# Extended RPA from density matrices and the pair density it implies, part 1

(Sections cited here and not found follow in the second part.)

**Setting.** Hartree atomic units are used. The $M$ spatial orbitals $\varphi_p$ are real and orthonormal, and the reference $|0\rangle$ is a real, normalised singlet of $N_e$ electrons; $\langle\cdot\rangle$ is its expectation value. With $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$ and $e_{pqrs}=\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}=E_{pq}E_{rs}-\delta_{qr}E_{ps}$,
$$H=\sum_{tu}h_{tu}E_{tu}+\tfrac12\sum_{tuvw}(tu|vw)\,e_{tuvw},\quad \gamma_{pq}=\langle E_{pq}\rangle,\quad \Gamma_{pqrs}=\langle e_{pqrs}\rangle .$$
The orbitals are natural orbitals, $\gamma_{pq}=n_p\delta_{pq}$ with $0\le n_p\le2$. "Exact" refers to eigenstates of $H$ in this orbital basis.

## (a) The equations of motion

*Starting from exact states, set up the eigenvalue problem for a one-body excitation operator. Which operators can enter, and what are the transition densities?*

**Solution.** For eigenstates $|0\rangle,|\nu\rangle$ the operator $O^\dagger=|\nu\rangle\langle0|$ obeys $[H,O^\dagger]=\omega O^\dagger$ with $\omega=E_\nu-E_0$, and $O|0\rangle=0$. For any operators $\delta O$ and $F$,
$$\langle[\delta O,[H,O^\dagger]]\rangle=\omega\langle[\delta O,O^\dagger]\rangle,\qquad \langle0|F|\nu\rangle=\langle FO^\dagger\rangle=\langle[F,O^\dagger]\rangle,$$
the last step because $\langle0|O^\dagger=0$. The extended random-phase approximation (ERPA) keeps these commutator forms and restricts $O^\dagger$ and $\delta O$ to one-body operators.

From $[E_{pq},a^\dagger_{a\sigma}]=\delta_{qa}a^\dagger_{p\sigma}$ and $[E_{pq},a_{b\sigma}]=-\delta_{pb}a_{q\sigma}$ follows $[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}$, so the metric on the right is
$$\langle[E_{qp},E_{rs}]\rangle=\delta_{pr}\gamma_{qs}-\delta_{qs}\gamma_{rp}=\delta_{pr}\delta_{qs}(n_q-n_p).$$
An operator $E_{pq}$ with $n_p=n_q$, in particular every $E_{pp}$, has zero metric with all one-body operators. Its transition density $\langle[E_{pq},O^\dagger]\rangle$ vanishes for any one-body $O^\dagger$. It is left out of $O^\dagger$, which is a further restriction: such an operator can still couple to the kept ones through $H$, and including it can shift roots of the same symmetry. The kept pairs are $I=(p,q)$ with $N_I=n_q-n_p>0$. Write $E_I=E_{pq}$, $E_I^\dagger=E_{qp}$ and
$$O^\dagger=\sum_J(X_JE_J-Y_JE_J^\dagger).$$
Then $\langle[E_I^\dagger,E_J]\rangle=N_I\delta_{IJ}$, and $\langle[E_I,E_J]\rangle=0$ because the reversed pair $(q,p)$ is not in the set. Define
$$A_{IJ}=\langle[E_I^\dagger,[H,E_J]]\rangle,\qquad B_{IJ}=-\langle[E_I^\dagger,[H,E_J^\dagger]]\rangle .$$
Each Hermitian conjugation of a commutator gives one sign, so $[U,[H,V]]^\dagger=[U^\dagger,[H,V^\dagger]]$. The expectation values are real, hence $\langle[E_I,[H,E_J]]\rangle=-B_{IJ}$ and $\langle[E_I,[H,E_J^\dagger]]\rangle=A_{IJ}$. The choice $\delta O=E_I^\dagger$ gives $AX+BY=\omega NX$. The choice $\delta O=E_I$ gives $-BX-AY$ on the left and $-\omega Y_I\langle[E_I,E_I^\dagger]\rangle=\omega N_IY_I$ on the right. With $N$ the diagonal matrix of the $N_I$,
$$AX+BY=\omega NX,\qquad BX+AY=-\omega NY,$$
normalised by $\langle[O,O^\dagger]\rangle=X^TNX-Y^TNY=1$. The transition densities $t^\nu_{ab}=\langle0|E_{ab}|\nu\rangle$ are
$$t^\nu_{qp}=N_IX_I,\qquad t^\nu_{pq}=-Y_I\langle[E_I,E_I^\dagger]\rangle=N_IY_I,\qquad t^\nu_{ab}=0\ \text{ if } n_a=n_b .$$
A one-body $O$ need not annihilate $|0\rangle$. The amplitude of the state $O^\dagger|0\rangle$ is $\langle FO^\dagger\rangle=\langle[F,O^\dagger]\rangle+\langle O^\dagger F\rangle$, and ERPA discards the last term, the overlap of $O|0\rangle$ with $F|0\rangle$.

## (b) The matrices in terms of $\gamma$ and $\Gamma$

*Evaluate $D_{pq,rs}=\langle[E_{pq},[H,E_{rs}]]\rangle$. When are $A$ and $B$ symmetric? What does a closed-shell Hartree–Fock reference give?*

**Solution.** A commutator acts on a product factor by factor, so
$$[E_{pq},e_{abcd}]=\delta_{qa}e_{pbcd}-\delta_{pb}e_{aqcd}+\delta_{qc}e_{abpd}-\delta_{pd}e_{abcq}.$$
In $[H,E_{rs}]=-[E_{rs},H]$ the third and fourth terms repeat the first and second, since $e_{tuvw}=e_{vwtu}$ and $(tu|vw)=(vw|tu)$, and this cancels the factor $\tfrac12$:
$$[H,E_{rs}]=\sum_th_{tr}E_{ts}-\sum_uh_{su}E_{ru}+\sum_{tvw}(tr|vw)e_{tsvw}-\sum_{uvw}(su|vw)e_{ruvw}.$$
Commute each term with $E_{pq}$ and take the expectation value; repeated indices $t,u,v,w$ are summed:

- first: $h_{qr}\gamma_{ps}-\delta_{ps}h_{tr}\gamma_{tq}$;
- second: $-\delta_{qr}h_{su}\gamma_{pu}+h_{sp}\gamma_{rq}$;
- third: $(qr|vw)\Gamma_{psvw}-\delta_{ps}(tr|vw)\Gamma_{tqvw}+(tr|qw)\Gamma_{tspw}-(tr|vp)\Gamma_{tsvq}$;
- fourth: $-\delta_{qr}(su|vw)\Gamma_{puvw}+(sp|vw)\Gamma_{rqvw}-(su|qw)\Gamma_{rupw}+(su|vp)\Gamma_{ruvq}$.

The generalised Fock matrix is $F_{pq}=\gamma_{pu}h_{qu}+\Gamma_{puvw}(qu|vw)$. The $\delta_{qr}$ terms sum to $-\delta_{qr}F_{ps}$. For a real state $\gamma_{tq}=\gamma_{qt}$ and $\Gamma_{tqvw}=\Gamma_{qtwv}$, and for real orbitals $(tr|vw)=(rt|wv)$, so the $\delta_{ps}$ terms sum to $-\delta_{ps}F_{qr}$. Therefore
$$D_{pq,rs}=h_{qr}\gamma_{ps}+h_{sp}\gamma_{rq}-\delta_{qr}F_{ps}-\delta_{ps}F_{qr}+(qr|vw)\Gamma_{psvw}+(sp|vw)\Gamma_{rqvw}$$
$$+(tr|qw)\Gamma_{tspw}-(tr|vp)\Gamma_{tsvq}-(su|qw)\Gamma_{rupw}+(su|vp)\Gamma_{ruvq},$$
and for $I=(p,q)$, $J=(r,s)$: $A_{IJ}=D_{qp,rs}$, $B_{IJ}=-D_{qp,sr}$. No three-particle density matrix appears, because a commutator with a one-body operator does not raise the particle rank.

By the conjugation rule of (a), $A_{JI}=\langle[E_J,[H,E_I^\dagger]]\rangle=D_{rs,qp}$ and $B_{JI}=-D_{sr,qp}$, so symmetry requires $D_{pq,rs}=D_{rs,pq}$. The Jacobi identity gives $[U,[H,V]]-[V,[H,U]]=[H,[U,V]]$, and the expression for $[H,E_{rs}]$ gives $\langle[H,E_{rs}]\rangle=F_{sr}-F_{rs}$. Hence
$$D_{pq,rs}-D_{rs,pq}=\delta_{qr}(F_{sp}-F_{ps})+\delta_{ps}(F_{rq}-F_{qr}).$$
This vanishes when $F$ is symmetric. The difference $F_{sr}-F_{rs}=\tfrac12\langle[H,E_{rs}-E_{sr}]\rangle$ is proportional to the energy gradient under a real rotation of orbitals $r,s$. It is zero for an eigenstate, for Hartree–Fock and for CASSCF, where an active–active rotation is a change of CI coefficients, in which the energy is also stationary. For other references $D$ is replaced by $\tfrac12(D_{pq,rs}+D_{rs,pq})$. Both formulas were tested against explicit operator matrices in the 1296-determinant space of part (g), on a random state whose largest asymmetry is 0.1557 Ha; $D$ agrees to $5\times10^{-15}$ Ha.

For closed-shell Hartree–Fock, $\Gamma_{pqrs}=\gamma_{pq}\gamma_{rs}-\tfrac12\gamma_{ps}\gamma_{rq}$, the pairs are (virtual $a$, occupied $i$), $N_I=2$, and any $\gamma$ or $\Gamma$ with a virtual index is zero, as is $F_{ab}$. In canonical orbitals $F_{ij}=2\varepsilon_i\delta_{ij}$. In $D_{ia,bj}$ four terms survive:
$$2\delta_{ij}h_{ab}-2\varepsilon_i\delta_{ij}\delta_{ab}+\Big[4\delta_{ij}\sum_k(ab|kk)-2(ab|ij)\Big]+\Big[4(ai|bj)-2\delta_{ij}\sum_k(ak|kb)\Big].$$
The terms with $h_{ab}$ and $\sum_k$ form $2\delta_{ij}$ times the Fock element $\varepsilon_a\delta_{ab}$. In $D_{ia,jb}$ the single survivor is $-(bu|aw)\Gamma_{juiw}=-4(ai|bj)+2(aj|bi)$. Thus
$$A/2=(\varepsilon_a-\varepsilon_i)\delta_{ij}\delta_{ab}+2(ai|bj)-(ab|ij),\qquad B/2=2(ai|bj)-(aj|bi),$$
which is singlet time-dependent Hartree–Fock; all 14 roots of the example were tested against it.

## (c) Solution and completeness

*Interpret $A\pm B$, state when the frequencies are real, and find the completeness relations of the eigenvectors.*

**Solution.** For real vectors $u,v$ let $K_u=\sum u_I(E_I-E_I^\dagger)$ and $F_v=\sum v_I(E_I+E_I^\dagger)$. The four double commutators of (a) give $\langle[K_u,[H,K_u]]\rangle=u^T(-B-A-A-B)u$ and $\langle[F_v,[H,F_v]]\rangle=v^T(-B+A+A-B)v$, that is
$$u^T(A+B)u=-\tfrac12\langle[K_u,[H,K_u]]\rangle,\qquad v^T(A-B)v=\tfrac12\langle[F_v,[H,F_v]]\rangle .$$
The second-order term of $e^{-K}He^{K}$ is $\tfrac12[[H,K],K]=-\tfrac12[K,[H,K]]$. For $K=sK_u$ its expectation value is $s^2u^T(A+B)u$, and for $K=isF_v$ it is $s^2v^T(A-B)v$. So $2(A+B)$ and $2(A-B)$ are the energy Hessians for real and imaginary orbital rotations at fixed CI coefficients. Finite differences on the CASSCF state tested this along a random direction: 3.22588 Ha (real) and 3.12426 Ha (imaginary) by both routes.

Define $P=N^{-1/2}(A+B)N^{-1/2}$, $Q=N^{-1/2}(A-B)N^{-1/2}$, $R=N^{1/2}(X+Y)$, $L=N^{1/2}(X-Y)$. The sum and difference of the two equations are $PR=\omega L$ and $QL=\omega R$, so $QPR=\omega^2R$. If $Q$ is positive definite, $R\propto Q^{1/2}Z$ turns this into
$$\mathcal MZ=\omega^2Z,\qquad \mathcal M=Q^{1/2}PQ^{1/2},$$
a symmetric problem whose eigenvalues are all positive if and only if $P$ is positive definite. A negative Hessian eigenvalue in $P$, meaning a reference that is a saddle point under real rotations, gives an imaginary $\omega$, and the construction below fails. Collect the orthonormal $Z$ in a square matrix and the positive roots in the diagonal matrix $\Omega$. The norm is $X^TNX-Y^TNY=R^TL$ for each root, which fixes
$$R=Q^{1/2}Z\,\Omega^{-1/2},\qquad L=Q^{-1/2}Z\,\Omega^{1/2},\qquad R^TL=1 .$$
Direct multiplication gives $R^TPR=\Omega$, $L^TQL=\Omega$, $R\Omega R^T=Q$, and, inverting the first, $R\Omega^{-1}R^T=P^{-1}$. Also $RL^T=Q^{1/2}ZZ^TQ^{-1/2}=1$, or $(X+Y)(X-Y)^T=N^{-1}$. Its symmetric and antisymmetric parts are the completeness relations
$$XX^T-YY^T=N^{-1},\qquad XY^T=YX^T .$$

## (d) An exact reference

*Let $|0\rangle$ be the non-degenerate exact ground state. What holds for the energy-weighted sum, the lowest frequency and the static polarisability?*

**Solution.** Put $H'=H-E_0$, $|a\rangle=K_u|0\rangle$, $|b\rangle=F_v|0\rangle$. Both are singlets, orthogonal to $|0\rangle$ because $\gamma$ is diagonal. With $H'|0\rangle=0$, $\langle[U,[H',U]]\rangle=2\langle UH'U\rangle$, and $\langle0|K_u=-\langle a|$. Therefore $u^T(A+B)u=\langle a|H'|a\rangle$ and $v^T(A-B)v=\langle b|H'|b\rangle$. Further $\langle[F_v,K_u]\rangle=\langle b|a\rangle+\langle a|b\rangle$, while the metric gives $2u^TNv$, so $\langle a|b\rangle=u^TNv$.

*Positivity.* If $|a\rangle=0$ then $u^TNv=0$ for all $v$, so $u=0$; the same holds for $|b\rangle$. Both $A\pm B$ are positive definite and all $\omega$ are real.

*Sum rule.* For $F=F_f$ the amplitude is $d_\nu=\sum_If_IN_I(X+Y)_{I\nu}=(f^TN^{1/2}R)_\nu$, so $\sum_\nu\omega_\nu d_\nu^2=f^TN^{1/2}QN^{1/2}f=f^T(A-B)f=\langle FH'F\rangle$. This is the exact energy-weighted sum, provided $F$ has no component on dropped pairs.

*Lowest root.* Expand $N^{1/2}u=R\alpha$ and $N^{1/2}v=L\beta$. Then $u^T(A+B)u+v^T(A-B)v=\sum\omega_\nu(\alpha_\nu^2+\beta_\nu^2)$ and $u^TNv=\alpha\cdot\beta$. Choosing $\alpha=\beta$ along the lowest root gives $2\omega_1=\langle a|H'|a\rangle+\langle b|H'|b\rangle$ with $\langle a|b\rangle=1$. If $\Delta_1$ is the lowest exact singlet excitation energy, the right side is at least $\Delta_1(\langle a|a\rangle+\langle b|b\rangle)\ge2\Delta_1\langle a|b\rangle$. Hence $\omega_1\ge\Delta_1$.

*Polarisability.* $2\sum d_\nu^2/\omega_\nu=2f^TN(A+B)^{-1}Nf=2\max_u[2u^TNf-u^T(A+B)u]$, by completing the square. The bracket equals $2\langle a|F|0\rangle-\langle a|H'|a\rangle$, whose maximum over all $|a\rangle\perp|0\rangle$ is $\sum|\langle\nu|F|0\rangle|^2/\Delta_\nu$. The restricted maximum is not larger, so the ERPA polarisability is a lower bound. These proofs use $H'|0\rangle=0$ and do not carry over to approximate references.

## (e) The pair density from transition densities

*Express $\Gamma$ and the pair density through transition densities, and give a form free of eigenvectors.*

Parts (a)–(d) have set up and solved the ERPA equations, found the completeness relations of their eigenvectors, and derived a sum rule and bounds that hold for an exact ground-state reference. It remains to answer the question just posed in (e), to examine which properties the rebuilt pair density keeps or loses, and to apply the theory to beryllium.

Numerical values quoted here were computed with a short program.
